# Compositional Stress from Axial Dopant Striations in a Thick Crystal

A crystal has grown from the melt along \(z\), and fluctuations of the growth rate have left the dopant fraction

\[
c(z)=c_0+c_1\cos kz,\qquad k=2\pi/\lambda .
\]

The lattice follows Vegard's law: a small piece cut free from its surroundings would expand equally in all directions by \(\beta(c-c_0)\), measured from the mean composition. This stress-free strain is

\[
e^*(z)=e_1\cos kz,\qquad e_1=\beta c_1 .
\]

The material is linear elastic and isotropic, with Young modulus \(E\), Poisson ratio \(\nu\) and shear modulus \(G=E/[2(1+\nu)]\). The temperature is uniform, there is no plastic flow, and all outer surfaces are free. Tension is positive, and \(\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)\) is the total strain, derived from the displacement \(\mathbf u\). Hooke's law acts on the elastic part, \(\varepsilon_{ij}-e^*\delta_{ij}\):

\[
\varepsilon_{ij}=e^*\delta_{ij}+\frac{(1+\nu)\sigma_{ij}-\nu\,\sigma_{ll}\,\delta_{ij}}{E}. \tag{1}
\]

The mean composition \(c_0\) produces a uniform free expansion and no stress.

## (a) Which strain components do neighbouring layers constrain?

*Far from the surfaces the strains depend on \(z\) alone. Find which of the six components of total strain may vary freely from layer to layer.*

**Solution.** The strains must come from one continuous displacement. From the definition of shear strain,

\[
2\,\partial_x\partial_z\varepsilon_{xz}
=\partial_x\partial_z(\partial_zu_x+\partial_xu_z)
=\partial_z^2\varepsilon_{xx}+\partial_x^2\varepsilon_{zz}. \tag{2}
\]

If nothing depends on \(x\), the left side and the last term vanish, which leaves \(\varepsilon_{xx}''=0\). Exchanging \(x\) for \(y\) gives \(\varepsilon_{yy}''=0\). For the remaining in-plane component, use \(\partial_zu_x=2\varepsilon_{xz}-\partial_xu_z\) and the same relation for \(y\):

\[
2\varepsilon_{xy}''=\partial_y\partial_z(\partial_zu_x)+\partial_x\partial_z(\partial_zu_y)
=2\partial_y\partial_z\varepsilon_{xz}+2\partial_x\partial_z\varepsilon_{yz}-2\partial_x\partial_y\varepsilon_{zz}=0 .
\]

The three in-plane components can therefore be at most linear in \(z\). They cannot follow a cosine.

The other three are free. Any functions \(\varepsilon_{zz}(z)\), \(\varepsilon_{xz}(z)\) and \(\varepsilon_{yz}(z)\) follow from the continuous displacement

\[
u_z=\int\varepsilon_{zz}\,dz,\qquad u_x=2\int\varepsilon_{xz}\,dz,\qquad u_y=2\int\varepsilon_{yz}\,dz .
\]

Physically, two bonded layers share every line drawn in their interface, so lengths and angles in that plane must agree. Each layer may still choose its own thickness and its own tilt of the axial direction.

## (b) Stress and strain in the bulk

*The crystal contains many periods and is much wider than \(1/k\). Find all stresses and strains in its interior.*

**Solution.** Equilibrium, \(\partial_j\sigma_{ij}=0\), reduces to \(\sigma_{xz}'=\sigma_{yz}'=\sigma_{zz}'=0\). These three stresses are constant along \(z\), and the free ends make them zero.

By part (a) and the symmetry between \(x\) and \(y\), \(\varepsilon_{xx}=\varepsilon_{yy}=A+Bz\). With \(\sigma_{zz}=0\) and \(\sigma_{xx}=\sigma_{yy}=\sigma\), equation (1) gives

\[
A+Bz=e^*+\frac{1-\nu}{E}\,\sigma
\quad\Rightarrow\quad
\sigma=M\,(A+Bz-e^*),\qquad M=\frac{E}{1-\nu}. \tag{3}
\]

In a long crystal the state repeats from period to period, so \(B=0\). No lateral load acts from outside, so the lateral force carried by one period must vanish:

\[
\int_0^\lambda\sigma\,dz=M\Big(A\lambda-\int_0^\lambda e^*dz\Big)=MA\lambda=0 ,
\]

and \(A=0\). The shear \(\varepsilon_{xy}\) is also constant by periodicity, and it vanishes because no net shear force acts. Hence

\[
\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_{xy}=0,\qquad
\sigma_{xx}=\sigma_{yy}=-\frac{E}{1-\nu}\,\beta c_1\cos kz,\qquad \sigma_{zz}=0. \tag{4}
\]

Dopant-rich layers (for \(\beta>0\)) are compressed sideways, and dopant-poor layers are stretched. The axial strain follows from (1) with \(\sigma=-Ee^*/(1-\nu)\):

\[
\varepsilon_{zz}=e^*-\frac{2\nu}{E}\,\sigma
=e^*\Big(1+\frac{2\nu}{1-\nu}\Big)=\frac{1+\nu}{1-\nu}\,e^* . \tag{5}
\]

Total and elastic strain must be kept apart. The in-plane total strain is zero because an elastic strain \(-e^*\) cancels the free expansion. The axial elastic strain is \(+2\nu e^*/(1-\nu)\), although the axial stress is zero: it is the Poisson response to the lateral squeeze.

The period does not enter (4). Finer striations of the same amplitude carry the same bulk stress.

## (c) A plate with two ends

*A plate \(|z|<H/2\), much wider than it is thick, has \(e^*=e_1\cos(kz+\varphi)\). It need not contain a whole number of periods. How far do \(A\) and \(B\) depart from zero?*

**Solution.** A free plate carries no net lateral force and no bending moment, so \(\int\sigma\,dz=0\) and \(\int z\sigma\,dz=0\) over its thickness. Insert (3), with \(\int dz=H\), \(\int z\,dz=0\) and \(\int z^2dz=H^3/12\):

\[
A=\frac1H\int e^*dz,\qquad B=\frac{12}{H^3}\int z\,e^*dz .
\]

Write \(\cos(kz+\varphi)=\cos kz\cos\varphi-\sin kz\sin\varphi\). The even part contributes to \(A\) and the odd part to \(B\). The integrals are

\[
\int\cos kz\,dz=\frac{2}{k}\sin\frac{kH}{2},\qquad
\int z\sin kz\,dz=\frac{2}{k^2}\sin\frac{kH}{2}-\frac Hk\cos\frac{kH}{2},
\]

the second by parts. Therefore

\[
A=\frac{2e_1\cos\varphi}{kH}\sin\frac{kH}{2},\qquad
B=-\frac{12e_1\sin\varphi}{H^3}\Big[\frac{2}{k^2}\sin\frac{kH}{2}-\frac Hk\cos\frac{kH}{2}\Big].
\]

Replacing each sine and cosine by its largest magnitude bounds the in-plane strain anywhere in the plate:

\[
|A|+\frac{|B|H}{2}\le e_1\Big[\frac{2}{kH}+\frac{6}{kH}+\frac{12}{(kH)^2}\Big]
=\frac{e_1}{kH}\Big[8+\frac{12}{kH}\Big]. \tag{6}
\]

\(A\) is a uniform stretch and \(B\) a slight bowing. Both fade as \(1/(kH)\), and result (4) is recovered for a plate of many periods.

## (d) The lateral surface

*The bulk state puts a traction on a lateral face, which must be free. Take a flat face \(x=0\) with the crystal in \(x>0\), and find the corrected field.*

**Solution.** Let \(S=Me_1\). The bulk stress \(\sigma_{xx}=-S\cos kz\) does not vanish at \(x=0\). Add a purely elastic field that has \(\sigma_{xx}=+S\cos kz\) and \(\sigma_{xz}=0\) on the face and dies out inward. Nothing varies along \(y\), so \(u_y=0\) (plane strain) and \(\sigma_{yy}=\nu(\sigma_{xx}+\sigma_{zz})\) for the added field.

Equilibrium is satisfied by an Airy function \(\phi\):

\[
\sigma_{xx}=\partial_z^2\phi,\qquad \sigma_{zz}=\partial_x^2\phi,\qquad \sigma_{xz}=-\partial_x\partial_z\phi .
\]

With the plane-strain \(\sigma_{yy}\), Hooke's law gives \(\varepsilon_{xx}=\frac{1+\nu}{E}[(1-\nu)\sigma_{xx}-\nu\sigma_{zz}]\), the same with \(x\) and \(z\) exchanged, and \(\varepsilon_{xz}=\frac{1+\nu}{E}\sigma_{xz}\). Compatibility (2) becomes

\[
(1-\nu)(\partial_z^4\phi+\partial_x^4\phi)-2\nu\,\partial_x^2\partial_z^2\phi=-2\,\partial_x^2\partial_z^2\phi ,
\]

or, after division by \(1-\nu\), \((\partial_x^2+\partial_z^2)^2\phi=0\). For \(\phi=F(x)\cos kz\) the decaying solution is \(F=(a+bx)e^{-kx}\). The face conditions are \(-k^2F(0)=S\) and \(F'(0)=0\), so \(a=-S/k^2\) and \(b=ka\):

\[
F=-\frac{S}{k^2}(1+kx)e^{-kx},\qquad F'=Sx\,e^{-kx},\qquad F''=S(1-kx)e^{-kx}.
\]

Adding the bulk stress and writing \(t=kx\),

\[
\begin{aligned}
\sigma_{xx}&=-S\,[1-(1+t)e^{-t}]\cos kz, &
\sigma_{yy}&=-S\,[1-2\nu e^{-t}]\cos kz,\\
\sigma_{zz}&=S(1-t)e^{-t}\cos kz, &
\sigma_{xz}&=S\,t\,e^{-t}\sin kz .
\end{aligned} \tag{7}
\]

The bulk state returns within a few multiples of \(1/k\). At the face itself a dopant-rich layer has \(\sigma_{xx}=0\), \(\sigma_{yy}=-(1-2\nu)S\) and \(\sigma_{zz}=+S\): it is in axial tension, as large as the lateral compression inside. The reason lies in the added field. The outward pull that frees the face creates an equal stress along \(z\) there, since \(F''(0)=-k^2F(0)\).

The constraint has changed too. The component \(\varepsilon_{yy}\), along the face, is still zero, but \(\varepsilon_{xx}\), normal to it, is not. At a dopant peak on the face,

\[
\varepsilon_{xx}=e_1-\frac{\nu}{E}(\sigma_{yy}+\sigma_{zz})=e_1\Big(1-\frac{2\nu^2}{1-\nu}\Big).
\]

The strains now depend on \(x\), so the argument of part (a) no longer forbids this.

The largest shear stress at a point is half the difference between the extreme principal stresses. In the bulk these are \(-S\) and \(0\), which gives \(S/2\). On the face they are \(S\) and \(-(1-2\nu)S\), which gives \((1-\nu)S\). For \(\nu=0.313\), a numerical scan of (7) over \(0\le kx\le12\) and half a period found no larger value than this one.

## (e) How wide is "thick"?

*Find how the stress scales in a thin rod of radius \(R\ll1/k\), and locate the crossover to the bulk state.*

**Solution.** In a thin rod, try a displacement that gives each slice its free lateral expansion:

\[
u_r=e_1r\cos kz,\qquad u_z=\frac{e_1}{k}\Big(1+\frac{k^2r^2}{2}\Big)\sin kz .
\]

Then \(\varepsilon_{rr}=\varepsilon_{\theta\theta}=e^*\), and the shear \(\partial_zu_r+\partial_ru_z=-ke_1r\sin kz+ke_1r\sin kz\) vanishes. The one elastic strain left is \(\varepsilon_{zz}-e^*=\tfrac12k^2r^2e^*\). The true state minimizes the elastic energy, so its energy is no higher than that of this trial. Its root-mean-square stress is therefore at most of order \((kR)^2S\). The layers of a thin rod expand almost freely.

Between the limits, the elastic energy of a full cylinder was minimized numerically for \(\nu=0.313\). The stresses on the axis at a dopant peak, in units of \(S\), are:

| \(kR\) | hoop | axial |
|---|---|---|
| 1 | −0.041 | −0.161 |
| 3 | −0.509 | −0.387 |
| 10 | −0.998 | −0.003 |

At \(kR=10\), a diameter of about three periods, the axis has reached the bulk state to within 0.4% of \(S\). Around \(kR=3\) the axial stress is far from zero, and neither limit applies.

The same calculation tests the flat-face formula (7) on a curved face. At five depths from \(kx=0\) to \(4\), the largest deviation of the normal stresses was 3.2% of \(S\) for \(kR=60\) and 1.6% for \(kR=120\), consistent with a correction proportional to \(1/(kR)\).

## (f) Tin striations in indium oxide

*Evaluate the stresses for a disc of melt-grown, Sn-doped In2O3 with growth axis [001], radius 5 mm and thickness 2 mm. Judge what the model leaves out.*

**Solution.** The inputs assumed for this cubic oxide are \(C_{11}=235\), \(C_{12}=107\) and \(C_{44}=63\) GPa, and \(\beta=0.02\) per unit cation fraction. They are rough model values, not measurements; the third figure in the results below only lets the arithmetic be followed and claims no such accuracy for a real crystal. The mean Sn fraction is taken as \(3\times10^{-3}\) (about \(9\times10^{19}\ \mathrm{cm^{-3}}\)), with a 10% modulation of period 20 µm. Along the cube axes,

\[
\nu=\frac{C_{12}}{C_{11}+C_{12}}=\frac{107}{342}=0.313,\qquad
E=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}+C_{12}}=\frac{128\times449}{342}=168\ \text{GPa},
\]

so \(M=168/0.687\approx245\) GPa. The free strain is \(e_1=0.02\times3\times10^{-4}=6.0\times10^{-6}\), and

\[
S=245\ \text{GPa}\times6.0\times10^{-6}=1.47\ \text{MPa}.
\]

At a dopant peak in the bulk the in-plane stress is \(-1.47\) MPa. The total axial strain is \(1.911\times6.0\times10^{-6}=1.15\times10^{-5}\). A measurement of the axial lattice spacing in the interior that ignored the constraint would thus overestimate the striation amplitude by a factor 1.9. Near the lateral face the factor differs; at the face itself, (7) and (1) give 2.6.

On the lateral face, away from the two ends of the disc, the axial stress is \(+1.47\) MPa and the hoop stress \(-0.55\) MPa. The largest shear there is 1.01 MPa, against 0.73 MPa inside. The normal stress regains 95% of its bulk value at \(kx=4.74\), a depth of 15 µm.

**Geometry and anisotropy.** These are minor here, except at the rim. Within about one period of an end face, (7) does not hold, because \(\sigma_{zz}\) must vanish on that face. For the least favourable phase of the striation at the end, the stresses on the lateral face rise to about \(1.3\,S\) axial and \(0.8\,S\) (1.2 MPa) shear, whatever the values of \(kH\) and \(kR\). With \(kH=628\), bound (6) is 1.3% of \(e_1\), and \(1/(kR)\) is \(6\times10^{-4}\). The anisotropy ratio \(2C_{44}/(C_{11}-C_{12})\) is 0.98; growth along [111] instead would lower the largest bulk stress to 1.45 MPa.

**Comparison with a real crystal.** The composition and striation data are assumed round values, and \(\beta\) is uncertain; the stress scales in proportion to \(\beta c_1\). The assumption of uniform temperature can fail badly during growth. With a rough thermal expansion \(\alpha=7\times10^{-6}\ \mathrm{K^{-1}}\), a radial difference of 10 K has the stress scale \(M\alpha\Delta T=17\) MPa. The stress actually reached depends on the temperature profile and the crystal's shape. For a parabolic radial profile and free surfaces, its largest value is about \(E\alpha\Delta T/2=5.9\) MPa in a thin disc and \(M\alpha\Delta T/2=8.6\) MPa in a long cylinder, roughly four to six times \(S\). In linear elasticity this thermal stress adds to the compositional one, and it disappears once the temperature is uniform, provided no plastic flow has occurred. Heat also changes \(S\) itself. A 20% loss of stiffness would reduce it to 1.17 MPa. If \(\alpha\) depends on composition, the misfit between layers changes with temperature: for an assumed \(d\ln\alpha/dc=1\), \(\beta\) shifts by 0.013 over 1900 K, two thirds of its input value. The stress above therefore refers to room temperature, with \(\beta\) valid there.

**Diffusion.** Inserting \(\cos kz\) into \(\partial_tc=D\,\partial_z^2c\) gives an amplitude that decays as \(e^{-k^2Dt}\). Ten hours hot would remove 10% of the striation if \(D=3\times10^{-13}\ \mathrm{cm^2/s}\). A much larger \(D\) would invalidate the assumed profile.

**Dislocations.** Bowing a dislocation of Burgers vector \(b\) within one half-period needs a shear stress of order \(Gb/(\lambda/2)\), because a line tension of order \(Gb^2\) must be balanced by the force \(\tau b\) per length. For \(b=8.8\) Å and \(G=E/[2(1+\nu)]=64\) GPa this is about 6 MPa, several times the largest compositional shear. That suggests, without proving it, that these striations alone would not multiply dislocations inside single layers. The estimate does not carry over to the thermal stress, which varies over the whole radius rather than over one half-period: it can bow much longer dislocation segments, and these need less stress. Plastic flow during growth therefore cannot be excluded. The remaining figures are in the numerical output.

## Computed values

```
INPUT (rough, Sn-doped In2O3)
C11, C12, C44 = 235, 107, 63 GPa
Vegard coefficient = 0.020 per cation fraction
mean Sn fraction = 3.0e-03, density = 9.26e+19 cm^-3
striation amplitude c1 = 3.0e-04 (relative 0.10)
period = 20 um, radius = 5 mm, thickness = 2 mm
BULK, at a dopant peak
E = 168.0 GPa, nu = 0.3129, G = 64.0 GPa
M = E/(1-nu) = 244.6 GPa
k = 0.3142 um^-1, 1/k = 3.18 um, kR = 1571
free strain e1 = 6.000e-06
axial factor (1+nu)/(1-nu) = 1.911
total axial strain = 1.146e-05
elastic strain: in-plane -6.000e-06, axial 5.464e-06
in-plane stress = -1.467 MPa, largest shear = 0.734 MPa
LATERAL SURFACE, at a dopant peak
normal 0.000, hoop -0.549, axial 1.467 MPa
largest shear = 1.008 MPa
95% recovery of normal stress: kx = 4.74, x = 15.1 um
CYLINDER AXIS, numerical stress / S at a dopant peak
kR =  0.1: hoop  -0.0003, axial  -0.0019
kR =  1.0: hoop  -0.0411, axial  -0.1607
kR =  3.0: hoop  -0.5087, axial  -0.3867
kR = 10.0: hoop  -0.9979, axial  -0.0033
kR = 30.0: hoop  -1.0000, axial  -0.0000
surface-layer error of flat-face formula: kR=60 0.0321, kR=120 0.0160
NEGLECTED EFFECTS
anisotropy ratio 2C44/(C11-C12) = 0.984
largest stress for [110] axis = 1.462 MPa
largest stress for [111] axis = 1.453 MPa
plate ends: in-plane strain/e1 at most 0.0128
curvature of side face: order 1/(kR) = 6.4e-04
radial dT = 10 K, alpha = 7.0e-06 /K: stress scale 17.1 MPa
temperature step with the same misfit = 0.86 K
stress if 20% softer when hot = 1.174 MPa
Vegard shift over 1900 K if d ln(alpha)/dc = 1: 0.0133 (0.66 of input)
D that removes 10% in 10 h = 3.0e-13 cm^2/s
dislocation scale: b = 8.76 angstrom, G b/(period/2) = 5.6 MPa
```
